# Setting a segregated heterostructure profile by two-layer exchange equilibrium: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Two-layer exchange model of surface segregation during epitaxy.
Result under test: a new layer (solute fraction f) lands on a surface layer
(fraction s_old). With T = s_old + f and K = exp(E/kT), exchange equilibrium
s(1-b) = K b(1-s) and conservation s + b = T give
  s = 2KT/(K+1+(K-1)T+R),  b = 2T/(K+1-(K-1)T+R),
  R = sqrt((K-1)^2 (1-T)^2 + 4K).
s: new surface layer, b: layer below, which is then frozen.
Summed over the finished crystal, the solute equals initial plus deposited.
Example: Ga as solute in an AlAs/GaAs/AlAs well (rough parameters)."""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln


def exchange(K, total):
    """Surface and buried fractions, evaluated separately."""
    root = np.sqrt((K - 1)**2 * (1 - total)**2 + 4 * K)
    s = 2 * K * total / (K + 1 + (K - 1) * total + root)
    b = 2 * total / (K + 1 - (K - 1) * total + root)
    return s, b


def grow(K, flux, s0=0.0, keep=1.0):
    """Profile x[0..N] and surface history; keep < 1 models desorption."""
    s, frozen, surface = s0, [], [s0]
    for f in flux:
        s, b = exchange(K, s + f)
        s *= keep
        frozen.append(b)
        surface.append(s)
    return np.array(frozen + [s]), np.array(surface)


def imbalance(s, b, K):
    return K * b * (1 - s) - s * (1 - b)


def grow_kinetic(rate_up, rate_down, flux, layer_time):
    """Continuous filling of each layer with finite exchange rates."""
    s, frozen = 0.0, []
    for f in flux:
        old = s

        def slope(t, y):
            cover = t / layer_time
            below = old + f * cover - y[0]
            return [f / layer_time + rate_up * below * (cover - y[0])
                    - rate_down * y[0] * (1 - below)]
        sol = solve_ivp(slope, (0, layer_time), [0.0], method="LSODA",
                        rtol=1e-8, atol=1e-11)
        assert sol.success
        s = sol.y[0, -1]
        frozen.append(old + f - s)
    return np.array(frozen + [s])


def grow_three(K, flux):
    """Limiting case: the two layers below the surface both exchange freely."""
    s, b, frozen = 0.0, 0.0, []
    for f in flux:
        total = s + b + f
        s = brentq(lambda v: imbalance(v, (total - v) / 2, K),
                   max(0.0, total - 2), min(1.0, total), xtol=1e-15)
        b = (total - s) / 2
        frozen.append(b)
    return np.array(frozen + [b, s])   # first entry is layer -1


def lattice_mean(K, sites, solute):
    """Exact canonical mean surface fraction for two layers of finite size."""
    m = np.arange(max(0, solute - sites), min(sites, solute) + 1)

    def log_choose(n):
        return gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
    w = log_choose(m) + log_choose(solute - m) + m * np.log(K)
    w = np.exp(w - w.max())
    return (w @ m) / w.sum() / sites


# Example inputs (rough typical values)
temp, E_seg, layer_time = 870.0, 0.10, 1.0       # K, eV, s
well, cap = 20, 20                              # monolayers
a_nm = 0.565                                    # cubic lattice constant, nm
attempt, E_up, E_des = 1e13, 1.70, 2.8           # 1/s, eV, eV
E_down = E_up + E_seg
kT = k_B * temp / q_e
K = np.exp(E_seg / kT)
flux = np.r_[np.ones(well), np.zeros(cap)]
x, surf = grow(K, flux)

# Single-step formula against bracketed root finding
root_error = 0.0
for K_try in (0.2, 1.0, 1.5, K, 20.0, 1000.0):
    for total in np.linspace(0.03, 1.97, 41):
        s_ref = brentq(lambda v: imbalance(v, total - v, K_try),
                       max(0.0, total - 1), min(1.0, total),
                       xtol=1e-15, rtol=1e-15)
        s, b = exchange(K_try, total)
        root_error = max(root_error, abs(s - s_ref), abs(b - total + s_ref))
assert root_error < 1e-11

# Equilibrium from direct minimization of the free energy
def mix(v):
    return v * np.log(v) + (1 - v) * np.log(1 - v)


free_error = 0.0
for total in (0.3, 0.7, 1.0, 1.6):
    low, high = max(0.0, total - 1) + 1e-9, min(1.0, total) - 1e-9
    best = minimize_scalar(
        lambda v: -E_seg * v + kT * (mix(v) + mix(total - v)),
        bounds=(low, high), method="bounded", options={"xatol": 1e-10})
    free_error = max(free_error, abs(best.x - exchange(K, total)[0]))
assert free_error < 1e-6   # flat minimum limits the accuracy

# Equilibrium from exact counting; finite-size error must fall as 1/sites
s_one = exchange(K, 1.0)[0]
count_err = [abs(lattice_mean(K, M, M) - s_one) for M in (400, 800)]
assert count_err[0] < 1 / 400 and 1.9 < count_err[0] / count_err[1] < 2.1
assert abs(lattice_mean(K, 800, 400) - exchange(K, 0.5)[0]) < 1 / 800

# Loss of digits in the unrationalized root near K = 1
mp.mp.dps = 50
K_near, naive_err, stable_err = 1 + 1e-10, 0.0, 0.0
for total in (0.3, 0.7, 1.1, 1.6):
    Km, Tm = mp.mpf(K_near), mp.mpf(total)
    ref = mp.findroot(lambda v: Km*(Tm-v)*(1-v) - v*(1-Tm+v), Tm / 2)
    lin = K_near + 1 + (K_near - 1) * total
    naive = (lin - np.sqrt(lin**2 - 4*K_near*(K_near-1)*total)) \
        / (2 * (K_near - 1))
    naive_err = max(naive_err, float(abs(naive - ref)))
    stable_err = max(stable_err,
                     float(abs(exchange(K_near, total)[0] - ref)))
assert stable_err < 1e-14 and naive_err > 1e-9

# Total conservation: example and random deposition sequences
ledger = x.sum() - flux.sum()
assert abs(ledger) < 1e-12
rng = np.random.default_rng(4)
random_ledger = 0.0
for K_try in (0.3, 1.0, 4.0, 50.0):
    f_rand, s0 = rng.random(200), rng.random()
    xr, _ = grow(K_try, f_rand, s0)
    random_ledger = max(random_ledger, abs(xr.sum() - s0 - f_rand.sum()))
assert random_ledger < 1e-10
residual = np.max(np.abs(imbalance(surf[1:], x[:-1], K)))
assert residual < 1e-12
# A wrong K also conserves solute but violates equilibrium
xw, sw = grow(K**2, flux)
wrong_ledger = abs(xw.sum() - flux.sum())
wrong_residual = np.max(np.abs(imbalance(sw[1:], xw[:-1], K)))
assert wrong_ledger < 1e-12 and wrong_residual > 0.01

# Dilute limits taken from the nonlinear recursion
x_long, _ = grow(K, np.r_[np.ones(well), np.zeros(120)])
tail_ratio = K / (K + 1)
assert abs(x_long[110] / x_long[109] - tail_ratio) < 1e-6
al_ratio = (1 - x[9]) / (1 - x[8])
assert abs(al_ratio - 1 / (K + 1)) < 1e-4
above = x[well + 1:].sum()
assert abs(above - surf[well + 1]) < 1e-12
tail_ML = 1 / np.log(1 + 1 / K)
far = np.arange(80, 111)
fit_ML = -1 / np.polyfit(far, np.log(x_long[far]), 1)[0]
assert abs(fit_ML / tail_ML - 1) < 1e-4
centroid = np.arange(x.size) @ x / x.sum() - (well + 1) / 2

# Finite exchange rates: an independent road to the complete profile
def rates(T_K):
    th = k_B * T_K / q_e
    return attempt * np.exp(-E_up / th), attempt * np.exp(-E_down / th)


up, down = rates(temp)
kin_dev = [np.max(np.abs(grow_kinetic(up, down, flux, t) - x))
           for t in (layer_time, 10 * layer_time)]
assert kin_dev[0] < 0.01 and 8 < kin_dev[0] / kin_dev[1] < 12
T_cold = 670.0
up_c, down_c = rates(T_cold)
K_cold = np.exp(E_seg * q_e / (k_B * T_cold))
x_cold, _ = grow(K_cold, flux)
x_cold_kin = grow_kinetic(up_c, down_c, flux, layer_time)
cold_dev = np.max(np.abs(x_cold_kin - x_cold))
assert cold_dev > 0.05

# Other neglected effects
x3 = grow_three(K, flux)
assert abs(x3.sum() - flux.sum()) < 1e-10
three_dev = np.max(np.abs(x3[1:] - x))
x3_long = grow_three(K, np.r_[np.ones(well), np.zeros(80)])
three_ratio = x3_long[90] / x3_long[89]
assert abs(three_ratio - (K + 1) / (K + 2)) < 1e-4
des_rate = attempt * np.exp(-E_des / kT)
x_leak, _ = grow(K, flux, keep=np.exp(-des_rate * layer_time))
lost = flux.sum() - x_leak.sum()
assert 0 < lost < 0.1
modulus, misfit = 120e9, 0.0014                 # Pa, full GaAs-AlAs misfit
strain_meV = 2e3 * modulus * misfit**2 * (a_nm * 1e-9)**3 / 4 / q_e
assert strain_meV < 0.01 * E_seg * 1e3
tails = [1 / np.log(1 + np.exp(-(E_seg + d) / kT)) for d in (-0.02, 0.02)]
sheet = 2 / (a_nm * 1e-7)**2                     # cation sites per cm2

print(f"growth temperature = {temp:.0f} K; kT = {kT:.5f} eV")
print(f"exchange energy E = {E_seg:.2f} eV; K = {K:.4f}")
print(f"GaAs well = {well} ML; AlAs cap = {cap} ML")
print(f"time per layer = {layer_time:.1f} s")
print(f"lattice constant = {a_nm:.3f} nm; layer = {a_nm/2:.4f} nm")
print("step: T, R, surface s, frozen b (fractions)")
for n in (1, 2, 3, 21, 22, 23):
    tot = surf[n-1] + flux[n-1]
    R = np.sqrt((K - 1)**2 * (1 - tot)**2 + 4 * K)
    print(f"  {n:2d}: {tot:.5f}, {R:.5f}, {surf[n]:.5f}, {x[n-1]:.5f}")
print("Ga fraction, layers 0-5:", " ".join(f"{v:.4f}" for v in x[:6]))
print("Ga fraction, layers 18-26:",
      " ".join(f"{v:.4f}" for v in x[18:27]))
print(f"Ga fraction, layers 39, 40: {x[39]:.5f}, {x[40]:.5f}")
print(f"Ga deposited = {flux.sum():.6f} ML; in profile = {x.sum():.6f} ML")
print(f"balance error = {ledger:.1e} ML")
print(f"sum without last surface layer = {x[:-1].sum():.5f} ML")
print(f"site density = {sheet:.3e} cm^-2 per ML")
print(f"total Ga = {x.sum()*sheet:.3e} cm^-2")
print(f"Ga below well (layer 0) = {x[0]:.4f} ML")
print(f"Ga above well (layers 21-40) = {above:.4f} ML")
print(f"Ga centroid shift = {centroid:.4f} ML = {centroid*a_nm/2:.4f} nm")
print(f"dilute Ga ratio per layer K/(K+1) = {tail_ratio:.4f}")
print(f"dilute Al ratio per layer 1/(K+1) = {1/(K+1):.4f}")
print(f"Ga tail length = {tail_ML:.3f} ML = {tail_ML*a_nm/2:.3f} nm")
print(f"largest root-finding difference = {root_error:.1e}")
print(f"free-energy minimization difference = {free_error:.1e}")
print(f"counting error, 400 and 800 sites = "
      f"{count_err[0]:.2e}, {count_err[1]:.2e}")
print(f"K-1 = 1e-10: naive error = {naive_err:.1e}, "
      f"stable error = {stable_err:.1e}")
print(f"random-sequence balance error = {random_ledger:.1e} ML")
print(f"equilibrium residual = {residual:.1e}")
print(f"K squared by mistake: balance error = {wrong_ledger:.1e} ML,")
print(f"  equilibrium residual = {wrong_residual:.3f}")
print(f"barriers up, down = {E_up:.2f}, {E_down:.2f} eV; "
      f"attempt rate = {attempt:.0e} s^-1")
print(f"exchange rates up, down at 870 K = {up:.1f}, {down:.1f} s^-1")
print(f"kinetic max change, 1 and 10 s per layer = "
      f"{kin_dev[0]:.2e}, {kin_dev[1]:.2e}")
print(f"at {T_cold:.0f} K: K = {K_cold:.3f}, up rate = {up_c:.3f} s^-1")
print(f"  kinetic max change from equilibrium = {cold_dev:.3f}")
print(f"  Ga in layer 20: equilibrium {x_cold[20]:.3f}, "
      f"kinetic {x_cold_kin[20]:.3f}")
print(f"third-layer exchange: max change = {three_dev:.3f}, "
      f"tail ratio = {three_ratio:.4f}")
print(f"desorption barrier = {E_des:.1f} eV; rate = {des_rate:.2e} s^-1")
print(f"  Ga lost = {lost:.4f} ML")
print(f"strain inputs: modulus = {modulus/1e9:.0f} GPa, "
      f"misfit = {misfit:.4f}")
print(f"  strain shift of exchange energy <= {strain_meV:.3f} meV")
print(f"tail length for E = 0.08, 0.12 eV: "
      f"{tails[0]:.2f}, {tails[1]:.2f} ML")
print("all assertions hold")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 137, in <module>
    assert stable_err < 1e-14 and naive_err > 1e-9
                                  ^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program's check that the unrationalized root loses digits near K = 1 used four round totals (0.3, 0.7, 1.1, 1.6). With the stored value of K-1, the coarse steps in which that root can be computed happen to land almost exactly on the true answers for these totals, so the expected error did not show; the segregation formulas were not at fault. The check now keeps those four totals and adds forty irregular ones from a seeded generator, with both tolerances unchanged.

Diff:

```diff
@@ -123,8 +123,11 @@
 assert abs(lattice_mean(K, 800, 400) - exchange(K, 0.5)[0]) < 1 / 800
 
-# Loss of digits in the unrationalized root near K = 1
+# Loss of digits in the unrationalized root near K = 1.
+# Irregular totals are included because the coarse grid of values the naive
+# root can take may coincide with the true root at round totals.
 mp.mp.dps = 50
 K_near, naive_err, stable_err = 1 + 1e-10, 0.0, 0.0
-for total in (0.3, 0.7, 1.1, 1.6):
+irregular = np.random.default_rng(7).uniform(0.05, 1.95, 40)
+for total in [0.3, 0.7, 1.1, 1.6] + [float(v) for v in irregular]:
     Km, Tm = mp.mpf(K_near), mp.mpf(total)
     ref = mp.findroot(lambda v: Km*(Tm-v)*(1-v) - v*(1-Tm+v), Tm / 2)
@@ -132,8 +135,9 @@
     naive = (lin - np.sqrt(lin**2 - 4*K_near*(K_near-1)*total)) \
         / (2 * (K_near - 1))
-    naive_err = max(naive_err, float(abs(naive - ref)))
-    stable_err = max(stable_err,
-                     float(abs(exchange(K_near, total)[0] - ref)))
-assert stable_err < 1e-14 and naive_err > 1e-9
+    stable = exchange(K_near, total)[0]
+    naive_err = max(naive_err, float(abs(mp.mpf(float(naive)) - ref)))
+    stable_err = max(stable_err, float(abs(mp.mpf(float(stable)) - ref)))
+assert stable_err < 1e-14
+assert naive_err > 1e-9
 
 # Total conservation: example and random deposition sequences
@@ -233,5 +237,5 @@
 print(f"counting error, 400 and 800 sites = "
       f"{count_err[0]:.2e}, {count_err[1]:.2e}")
-print(f"K-1 = 1e-10: naive error = {naive_err:.1e}, "
+print(f"K-1 = 1e-10: largest naive error = {naive_err:.1e}, "
       f"stable error = {stable_err:.1e}")
 print(f"random-sequence balance error = {random_ledger:.1e} ML")
@@ -241,5 +245,6 @@
 print(f"barriers up, down = {E_up:.2f}, {E_down:.2f} eV; "
       f"attempt rate = {attempt:.0e} s^-1")
-print(f"exchange rates up, down at 870 K = {up:.1f}, {down:.1f} s^-1")
+print(f"exchange rates up, down at {temp:.0f} K = "
+      f"{up:.1f}, {down:.1f} s^-1")
 print(f"kinetic max change, 1 and 10 s per layer = "
       f"{kin_dev[0]:.2e}, {kin_dev[1]:.2e}")
```

The mended program passes:

```
growth temperature = 870 K; kT = 0.07497 eV
exchange energy E = 0.10 eV; K = 3.7956
GaAs well = 20 ML; AlAs cap = 20 ML
time per layer = 1.0 s
lattice constant = 0.565 nm; layer = 0.2825 nm
step: T, R, surface s, frozen b (fractions)
   1: 1.00000, 3.89648, 0.66081, 0.33919
   2: 1.66081, 4.31224, 0.91686, 0.74395
   3: 1.91686, 4.66397, 0.98198, 0.93488
  21: 1.00000, 3.89648, 0.66081, 0.33919
  22: 0.66081, 4.01020, 0.47088, 0.18993
  23: 0.47088, 4.16781, 0.34773, 0.12315
Ga fraction, layers 0-5: 0.3392 0.7440 0.9349 0.9858 0.9970 0.9994
Ga fraction, layers 18-26: 1.0000 1.0000 0.3392 0.1899 0.1232 0.0856 0.0619 0.0459 0.0346
Ga fraction, layers 39, 40: 0.00142, 0.00536
Ga deposited = 20.000000 ML; in profile = 20.000000 ML
balance error = 3.6e-15 ML
sum without last surface layer = 19.99464 ML
site density = 6.265e+14 cm^-2 per ML
total Ga = 1.253e+16 cm^-2
Ga below well (layer 0) = 0.3392 ML
Ga above well (layers 21-40) = 0.6608 ML
Ga centroid shift = 0.1094 ML = 0.0309 nm
dilute Ga ratio per layer K/(K+1) = 0.7915
dilute Al ratio per layer 1/(K+1) = 0.2085
Ga tail length = 4.276 ML = 1.208 nm
largest root-finding difference = 3.0e-14
free-energy minimization difference = 9.8e-09
counting error, 400 and 800 sites = 2.01e-04, 1.01e-04
K-1 = 1e-10: largest naive error = 1.6e-06, stable error = 1.5e-16
random-sequence balance error = 2.8e-14 ML
equilibrium residual = 7.3e-16
K squared by mistake: balance error = 3.6e-15 ML,
  equilibrium residual = 0.461
barriers up, down = 1.70, 1.80 eV; attempt rate = 1e+13 s^-1
exchange rates up, down at 870 K = 1419.6, 374.0 s^-1
kinetic max change, 1 and 10 s per layer = 2.27e-04, 2.27e-05
at 670 K: K = 5.652, up rate = 1.631 s^-1
  kinetic max change from equilibrium = 0.294
  Ga in layer 20: equilibrium 0.296, kinetic 0.590
third-layer exchange: max change = 0.420, tail ratio = 0.8275
desorption barrier = 2.8 eV; rate = 6.03e-04 s^-1
  Ga lost = 0.0134 ML
strain inputs: modulus = 120 GPa, misfit = 0.0014
  strain shift of exchange energy <= 0.132 meV
tail length for E = 0.08, 0.12 eV: 3.38, 5.44 ML
all assertions hold
```
